# Dimer search for an oxide-defect saddle with a certified Hessian index: test program

```python
"""
Result under test: the dimer flow dx/dt = F - 2(F.N)N, with N the lowest Hessian
mode, is attracted, among stationary points with a nonsingular Hessian and distinct
two lowest eigenvalues, only to saddles with exactly one negative eigenvalue;
a full Hessian with an error budget then certifies that count.
Where the two lowest eigenvalues cross, N is undefined and the flow can be trapped
at nonzero force; the force tolerance keeps such a point from passing as a saddle.
F = -gradient of the energy V; H = Hessian; C = N.H.N = dimer curvature.
Example: a silicon atom passing through its three-oxygen ring at an SiO2 vacancy.
Atoms: 0 moving Si, 1-3 ring O, 4 back O, 5 opposite Si. Units: nm, eV.
All model parameters are round, roughly typical values, not first-principles data.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

BASE = dict(ring_radius=0.150, tether_scale=1.0, sisi_depth=0.6, field=0.0)
BORN = np.array([3.0, -1.5, -1.5, -1.5, -1.5, 3.0])   # rough effective charges, e
MASS = np.array([28.085, 15.999, 15.999, 15.999, 15.999, 28.085])  # u
STEP = 1e-4             # translation step, nm^2/eV
DIMER = 1e-3            # half length of the dimer, nm
FORCE_TOL = 0.01        # eV/nm
HESS_STEP = 1e-3        # Hessian displacement, nm
NOISE = 2e-3            # assumed force noise per component, eV/nm
TEMPERATURE = 400.0     # K
CEILING = 1.5           # search abandoned above this energy over the reactant, eV
norm = np.linalg.norm


def make_model(ring_radius, tether_scale, sisi_depth, field):
    """Morse bonds from atom 0, tethered neighbours, field along z in V/nm."""
    angle = np.radians([0.0, 121.0, 239.0])
    radius = ring_radius + np.array([-0.001, 0.0, 0.001])
    ring = np.column_stack([radius * np.cos(angle), radius * np.sin(angle),
                            [0.001, -0.001, 0.0005]])
    sites = np.vstack([ring, [-0.003, 0.004, -0.240], [0.004, 0.003, 0.340]])
    depth = np.array([4.5, 4.5, 4.5, 0.5, sisi_depth])
    decay = np.array([20.0, 20.0, 20.0, 15.0, 12.0])
    length = np.array([0.162, 0.162, 0.162, 0.180, 0.260])
    tether = tether_scale * np.array([3000.0, 3000.0, 3000.0, 2500.0, 2000.0])
    pull = np.zeros((6, 3))
    pull[:, 2] = field * BORN

    def bonds(x):
        p = x.reshape(6, 3)
        d = p[0] - p[1:]
        r = np.sqrt((d * d).sum(axis=1))
        return p, d, r, np.exp(-decay * (r - length))

    def energy(x):
        p, d, r, e = bonds(x)
        springs = 0.5 * (tether * ((p[1:] - sites) ** 2).sum(axis=1)).sum()
        return (depth * ((1 - e) ** 2 - 1)).sum() + springs - (pull * p).sum()

    def grad(x):
        p, d, r, e = bonds(x)
        pair = (2 * depth * decay * (1 - e) * e / r)[:, None] * d
        g = -pull.copy()
        g[0] += pair.sum(axis=0)
        g[1:] += tether[:, None] * (p[1:] - sites) - pair
        return g.ravel()

    def hess(x):
        p, d, r, e = bonds(x)
        first = 2 * depth * decay * (1 - e) * e
        second = 2 * depth * decay ** 2 * (2 * e * e - e)
        out = np.zeros((18, 18))
        for j in range(5):
            along = np.outer(d[j], d[j]) / r[j] ** 2
            block = second[j] * along + first[j] / r[j] * (np.eye(3) - along)
            a = slice(3 * j + 3, 3 * j + 6)
            out[:3, :3] += block
            out[a, a] += block + tether[j] * np.eye(3)
            out[:3, a] -= block
            out[a, :3] -= block
        return out

    return SimpleNamespace(energy=energy, grad=grad, hess=hess, sites=sites)


def fd_hessian(grad, x, h):
    """Symmetrized central-difference Hessian from forces alone."""
    rows = []
    for i in range(x.size):
        shift = np.zeros(x.size)
        shift[i] = h
        rows.append((grad(x + shift) - grad(x - shift)) / (2 * h))
    rows = np.array(rows)
    return 0.5 * (rows + rows.T)


def negatives(matrix):
    return int((np.linalg.eigvalsh(matrix) < 0).sum())


def newton(model, x):
    x = x.copy()
    for _ in range(40):
        move = np.linalg.solve(model.hess(x), model.grad(x))
        x -= move
        if norm(move) < 1e-13:
            break
    assert norm(model.grad(x)) < 1e-8
    return x


def descend(grad, x, steps=2000, frozen=None):
    x = x.copy()
    for _ in range(steps):
        g = grad(x)
        if frozen is not None:
            g[frozen] = 0.0
        x -= STEP * g
    return x


def rotate(grad, x, axis, max_turns):
    """Turn the dimer towards the lowest-curvature direction using forces."""
    def times_hessian(v):
        return (grad(x + DIMER * v) - grad(x - DIMER * v)) / (2 * DIMER)
    axis = axis / norm(axis)
    image = times_hessian(axis)
    curvature = axis @ image
    for _ in range(max_turns):
        residual = image - curvature * axis
        if norm(residual) < 1.0:
            break
        theta = -residual / norm(residual)
        theta -= (theta @ axis) * axis
        theta /= norm(theta)
        image_theta = times_hessian(theta)
        cross = 0.5 * (axis @ image_theta + theta @ image)
        _, vec = np.linalg.eigh([[curvature, cross], [cross, theta @ image_theta]])
        c, s = vec[:, 0]
        axis, image = c * axis + s * theta, c * image + s * image_theta
        size = norm(axis)
        axis, image = axis / size, image / size
        curvature = axis @ image
    return axis, curvature


def dimer_search(energy, grad, x, axis, top, max_steps=1200):
    calls = [0]

    def counted(y):
        calls[0] += 1
        return grad(y)
    x, history, status = x.copy(), [], "unfinished"
    for it in range(max_steps):
        g = counted(x)
        axis, curvature = rotate(counted, x, axis, 60 if it == 0 else 3)
        history.append(norm(g))
        if history[-1] < FORCE_TOL and curvature < 0:
            status = "converged"
            break
        if energy(x) > top:
            status = "ceiling"
            break
        move = -STEP * (g - 2 * (g @ axis) * axis)
        x = x + move * min(1.0, 0.005 / norm(move))
    return SimpleNamespace(x=x, axis=axis, curvature=curvature, status=status,
                           history=history, calls=calls[0])


def certify(grad, x):
    """Eigenvalues from forces and the error budget for their signs."""
    n = x.size
    h1 = fd_hessian(grad, x, HESS_STEP)
    truncation = norm(fd_hessian(grad, x, 2 * HESS_STEP) - h1, 2) / 3
    noise = 3 * NOISE * np.sqrt(n * (n + 1)) / (2 * HESS_STEP)
    total = 0.0
    for i in range(n):
        shift = np.zeros(n)
        shift[i] = 1e-3
        third = (fd_hessian(grad, x + shift, HESS_STEP)
                 - fd_hessian(grad, x - shift, HESS_STEP)) / 2e-3
        total += norm(third, 2) ** 2
    lipschitz = np.sqrt(total)
    eta = norm(np.linalg.solve(h1, grad(x)))
    eigen = np.linalg.eigvalsh(h1)
    gap = np.abs(eigen).min()
    room = gap - truncation - noise
    kant = lipschitz * eta / room if room > 0 else np.inf
    position = 2 * lipschitz * eta
    budget = truncation + noise + position
    good = kant < 0.5 and gap > budget and (eigen < 0).sum() == 1
    return SimpleNamespace(hessian=h1, eigen=eigen, truncation=truncation,
                           noise=noise, position=position, budget=budget, eta=eta,
                           lipschitz=lipschitz, kant=kant, good=good)


def flow_rates(grad, hess, x):
    """Growth rates of the reflected-force flow, by differencing that force."""
    def flow(y):
        v = np.linalg.eigh(hess(y))[1][:, 0]
        g = grad(y)
        return -g + 2 * (g @ v) * v
    columns = []
    for i in range(x.size):
        shift = np.zeros(x.size)
        shift[i] = 1e-7
        columns.append((flow(x + shift) - flow(x - shift)) / 2e-7)
    return np.sort(np.linalg.eigvals(np.array(columns).T).real)


model = make_model(**BASE)
rng = np.random.default_rng(7)

# Reactant: silicon on the vacancy side of the ring.
guess = np.vstack([[0.0, 0.0, 0.060], model.sites]).ravel()
reactant = newton(model, descend(model.grad, guess))
e_reactant = model.energy(reactant)
assert negatives(model.hess(reactant)) == 0

# Derivatives against finite differences at a strained geometry.
probe = reactant + rng.normal(0, 0.003, 18)
numeric = np.array([(model.energy(probe + 1e-6 * u) - model.energy(probe - 1e-6 * u))
                    / 2e-6 for u in np.eye(18)])
assert np.allclose(numeric, model.grad(probe), atol=1e-5)
assert np.allclose(fd_hessian(model.grad, probe, 1e-6), model.hess(probe), atol=0.01)

# Product-blind searches from paired random kicks.
outcomes = {"converged": 0, "ceiling": 0, "unfinished": 0}
found, distinct = [], []
for _ in range(6):
    kick, axis0 = rng.normal(0, 0.003, 18), rng.normal(size=18)
    for sign in (1, -1):
        run = dimer_search(model.energy, model.grad, reactant + sign * kick,
                           axis0, e_reactant + CEILING)
        outcomes[run.status] += 1
        if run.status == "converged":
            run.cert = certify(model.grad, run.x)
            if run.cert.good:
                run.refined = newton(model, run.x)
                found.append(run)
                if all(norm(run.refined - y) > 1e-4 for y in distinct):
                    distinct.append(run.refined)
assert found
best = min(found, key=lambda r: model.energy(r.refined))
saddle, cert = best.refined, best.cert
exact_h = model.hess(saddle)
values, vectors = np.linalg.eigh(exact_h)
barrier = model.energy(saddle) - e_reactant
assert negatives(exact_h) == 1

# The force-only certificate against the analytic Hessian at the refined saddle.
true_truncation = norm(cert.hessian - model.hess(best.x), 2)
assert abs(true_truncation / cert.truncation - 1) < 0.05
distance = norm(best.x - saddle)
assert distance <= 2 * cert.eta
actual_error = norm(cert.hessian - exact_h, 2)
assert actual_error < cert.budget

# Dimer rotation from unrelated axes against diagonalization.
for _ in range(5):
    axis, curvature = rotate(model.grad, saddle, rng.normal(size=18), 60)
    assert abs(axis @ vectors[:, 0]) > 0.999 and abs(curvature - values[0]) < 10

# Local contraction of the actual search.
predicted_factor = np.abs(1 - STEP * np.abs(values)).max()
observed_factor = (best.history[-1] / best.history[-11]) ** 0.1
assert abs(observed_factor - predicted_factor) < 0.005

# Independent barrier: relax everything at fixed silicon height, then maximize.
def relaxed_energy(height):
    x = reactant.copy()
    x[2] = height
    return model.energy(descend(model.grad, x, 800, frozen=2))


scan = minimize_scalar(lambda q: -relaxed_energy(q), bounds=(-0.03, 0.03),
                       method="bounded", options={"xatol": 1e-6})
scan_barrier = -scan.fun - e_reactant
assert abs(scan_barrier - barrier) < 1e-5 and abs(scan.x - saddle[2]) < 1e-4

# Both downhill ends.
ends = [newton(model, descend(model.grad, saddle + s * 0.004 * best.axis))
        for s in (1, -1)]
ends.sort(key=lambda y: norm(y - reactant))
product = ends[1]
assert norm(ends[0] - reactant) < 1e-6 and norm(product - reactant) > 0.02
assert negatives(model.hess(product)) == 0
reaction_energy = model.energy(product) - e_reactant

# Two distant vacancies, the second ten per cent softer, both at their saddles.
SOFT = 0.9
def pair_energy(x):
    return model.energy(x[:18]) + SOFT * model.energy(x[18:])


def pair_grad(x):
    return np.concatenate([model.grad(x[:18]), SOFT * model.grad(x[18:])])


def pair_hess(x):
    out = np.zeros((36, 36))
    out[:18, :18] = model.hess(x[:18])
    out[18:, 18:] = SOFT * model.hess(x[18:])
    return out


double = np.concatenate([saddle, saddle])
pair_values, pair_vectors = np.linalg.eigh(pair_hess(double))
_, pair_curvature = rotate(pair_grad, double, pair_vectors[:, 0], 3)
assert norm(pair_grad(double)) < FORCE_TOL and pair_curvature < 0
assert negatives(pair_hess(double)) == 2
assert negatives(pair_hess(double)[:18, :18]) == 1
escape = dimer_search(pair_energy, pair_grad, double + 1e-3 * pair_vectors[:, 1],
                      pair_vectors[:, 0], np.inf, 2500)
assert escape.status == "converged" and negatives(pair_hess(escape.x)) == 1
escape_distance = norm(escape.x - double)
assert escape_distance > 0.02

# Stability rates of the flow at index zero, one and two.
largest_rates = []
for g, h, x in ((model.grad, model.hess, reactant), (model.grad, model.hess, saddle),
                (pair_grad, pair_hess, double)):
    lam = np.linalg.eigvalsh(h(x))
    rates = flow_rates(g, h, x)
    assert np.allclose(rates, np.sort(np.r_[lam[0], -lam[1:]]), atol=1.0)
    largest_rates.append(rates[-1])
assert largest_rates[0] > 0 > largest_rates[1] and largest_rates[2] > 0

# Freezing the moving silicon hides the unstable mode.
frozen_count = negatives(exact_h[3:, 3:])
silicon_only = np.linalg.eigvalsh(exact_h[:3, :3])[0]
assert frozen_count == 0 and silicon_only >= values[0]

# Force noise in the Hessian count, at the chosen and at a far too small step.
def noisy_grad(x):
    return model.grad(x) + rng.normal(0, NOISE, x.size)


SMALL_STEP = 2e-6
clean = fd_hessian(model.grad, saddle, HESS_STEP)
samples = [fd_hessian(noisy_grad, saddle, HESS_STEP) for _ in range(200)]
noise_rms = np.sqrt(np.mean([norm(m - clean) ** 2 for m in samples]))
assert abs(noise_rms / (cert.noise / 3) - 1) < 0.05
wrong_good = np.mean([negatives(m) != 1 for m in samples])
wrong_small = np.mean([negatives(fd_hessian(noisy_grad, saddle, SMALL_STEP)) != 1
                       for _ in range(200)])
assert wrong_good == 0 and wrong_small > 0.1

# Vibrations, zero-point energy and parabolic tunnelling.
def quanta(x):
    """Signed vibrational quanta in eV; negative marks an imaginary frequency."""
    m = np.repeat(MASS, 3)
    w2 = np.linalg.eigvalsh(model.hess(x) / np.sqrt(np.outer(m, m)))
    w2 = w2 * sc.e / 1e-18 / sc.atomic_mass
    return np.sign(w2) * sc.hbar * np.sqrt(np.abs(w2)) / sc.e


q_min, q_saddle = quanta(reactant), quanta(saddle)
assert (q_saddle < 0).sum() == 1
zero_point = 0.5 * (q_saddle[q_saddle > 0].sum() - q_min.sum())
kt = sc.k * TEMPERATURE / sc.e
ratio = -q_saddle[0] / kt
tunnelling = (ratio / 2) / np.sin(ratio / 2)


def flux(e):
    """Boltzmann weight times transmission of an inverted parabola."""
    if e >= 0:
        return ratio * np.exp(-ratio * e) / (1 + np.exp(-2 * np.pi * e))
    return ratio * np.exp((2 * np.pi - ratio) * e) / (1 + np.exp(2 * np.pi * e))


integral = quad(flux, -12, 0)[0] + quad(flux, 0, 60 / ratio, limit=200)[0]
assert abs(integral / tunnelling - 1) < 1e-6
crossover = -q_saddle[0] * sc.e / (2 * np.pi * sc.k)

# Neglected effects: follow both stationary points as a parameter changes.
def shift_of_barrier(**changes):
    top, bottom = saddle.copy(), reactant.copy()
    for s in np.linspace(0.1, 1.0, 10):
        values_now = dict(BASE)
        for key, new in changes.items():
            values_now[key] = BASE[key] + s * (new - BASE[key])
        changed = make_model(**values_now)
        top, bottom = newton(changed, top), newton(changed, bottom)
    assert negatives(changed.hess(top)) == 1 and negatives(changed.hess(bottom)) == 0
    return changed.energy(top) - changed.energy(bottom) - barrier


FIELD = 0.5  # V/nm
small_ring = shift_of_barrier(ring_radius=0.148)
large_ring = shift_of_barrier(ring_radius=0.152)
soft_lattice = shift_of_barrier(tether_scale=0.8)
strong_bond = shift_of_barrier(sisi_depth=1.2)
field_plus, field_minus = shift_of_barrier(field=FIELD), shift_of_barrier(field=-FIELD)
dipole = (BORN * (saddle - reactant).reshape(6, 3)[:, 2]).sum()
first_order = -FIELD * dipole
assert abs((field_plus - field_minus) / 2 / first_order - 1) < 0.05
effects = [small_ring, large_ring, soft_lattice, strong_bond, field_plus,
           field_minus, zero_point]
largest = max(effects, key=abs)

print(f"Ring radius {BASE['ring_radius']:.3f} nm; Si-Si depth {BASE['sisi_depth']:.1f} eV")
print(f"Dimer half length {DIMER:.0e} nm; step {STEP:.0e} nm^2/eV")
print(f"Force tolerance {FORCE_TOL:.3f} eV/nm; energy ceiling {CEILING:.1f} eV")
print(f"Searches: {sum(outcomes.values())}; converged {outcomes['converged']}")
print(f"Stopped at ceiling {outcomes['ceiling']}; unfinished {outcomes['unfinished']}")
print(f"Certified runs {len(found)}; distinct saddles {len(distinct)}")
print(f"Selected run: {len(best.history)} positions, {best.calls} force calls")
print(f"Final force {best.history[-1]:.5f} eV/nm")
print(f"Dimer curvature {best.curvature:.1f} eV/nm^2")
print(f"Contraction predicted {predicted_factor:.4f}, observed {observed_factor:.4f}")
print(f"Si height reactant {reactant[2]:.4f} nm, saddle {saddle[2]:.4f} nm")
print(f"Si height product {product[2]:.4f} nm")
print(f"Barrier {barrier:.5f} eV; constrained scan {scan_barrier:.5f} eV")
print(f"Product minus reactant energy {reaction_energy:.5f} eV")
print("Lowest saddle eigenvalues", np.round(values[:4], 1), "eV/nm^2")
print(f"Highest saddle eigenvalue {values[-1]:.1f} eV/nm^2")
print("Lowest reactant eigenvalues",
      np.round(np.linalg.eigvalsh(model.hess(reactant))[:2], 1), "eV/nm^2")
print("Lowest force-only eigenvalues", np.round(cert.eigen[:2], 1), "eV/nm^2")
print(f"Hessian displacement {HESS_STEP:.0e} nm; force noise {NOISE:.0e} eV/nm")
print(f"Truncation allowance {cert.truncation:.2f} eV/nm^2")
print(f"Noise allowance {cert.noise:.2f} eV/nm^2")
print(f"Position allowance {cert.position:.2f} eV/nm^2")
print(f"Total budget {cert.budget:.2f} eV/nm^2; actual error {actual_error:.2f} eV/nm^2")
print(f"Local Lipschitz estimate {cert.lipschitz:.3e} eV/nm^3")
print(f"Newton step eta {cert.eta:.3e} nm; true distance {distance:.3e} nm")
print(f"Kantorovich number {cert.kant:.4f} (limit 0.5)")
print(f"Noise rms, sampled {noise_rms:.2f}, formula {cert.noise / 3:.2f} eV/nm^2")
print(f"Wrong counts: {wrong_good:.3f} at {HESS_STEP:.0e} nm")
print(f"Wrong counts: {wrong_small:.3f} at {SMALL_STEP:.0e} nm")
print(f"Negative modes with moving Si frozen: {frozen_count}")
print(f"Lowest Si-only eigenvalue {silicon_only:.1f} eV/nm^2")
print("Two-vacancy lowest eigenvalues", np.round(pair_values[:3], 1), "eV/nm^2")
print(f"Two-vacancy dimer curvature {pair_curvature:.1f} eV/nm^2")
print(f"Escape distance {escape_distance:.4f} nm; final index {negatives(pair_hess(escape.x))}")
print("Largest flow rates, index 0, 1, 2:", np.round(largest_rates, 1), "eV/nm^2")
print(f"Imaginary-mode quantum {-1000 * q_saddle[0]:.2f} meV")
print(f"Temperature {TEMPERATURE:.0f} K; thermal energy {kt:.5f} eV")
print(f"Tunnelling factor {tunnelling:.4f}; crossover {crossover:.1f} K")
print(f"Zero-point barrier shift {zero_point:+.4f} eV")
print(f"Ring radius 0.148 nm: barrier shift {small_ring:+.4f} eV")
print(f"Ring radius 0.152 nm: barrier shift {large_ring:+.4f} eV")
print(f"Tethers 20% softer: barrier shift {soft_lattice:+.4f} eV")
print(f"Si-Si depth 1.2 eV: barrier shift {strong_bond:+.4f} eV")
print(f"Field {FIELD * 10:.0f} MV/cm along +z: barrier shift {field_plus:+.4f} eV")
print(f"Field {FIELD * 10:.0f} MV/cm along -z: barrier shift {field_minus:+.4f} eV")
print(f"First-order field shift along +z {first_order:+.4f} eV")
print(f"Largest shift {largest:+.4f} eV; rate factor {np.exp(-largest / kt):.3e}")
print("success")
```

Printed output:

```
Ring radius 0.150 nm; Si-Si depth 0.6 eV
Dimer half length 1e-03 nm; step 1e-04 nm^2/eV
Force tolerance 0.010 eV/nm; energy ceiling 1.5 eV
Searches: 12; converged 5
Stopped at ceiling 7; unfinished 0
Certified runs 5; distinct saddles 1
Selected run: 202 positions, 1234 force calls
Final force 0.00973 eV/nm
Dimer curvature -447.6 eV/nm^2
Contraction predicted 0.9552, observed 0.9552
Si height reactant 0.0616 nm, saddle 0.0006 nm
Si height product -0.0582 nm
Barrier 0.39626 eV; constrained scan 0.39626 eV
Product minus reactant energy 0.02180 eV
Lowest saddle eigenvalues [-448.  1493.9 1527.8 1985.6] eV/nm^2
Highest saddle eigenvalue 13471.1 eV/nm^2
Lowest reactant eigenvalues [ 668. 1411.] eV/nm^2
Lowest force-only eigenvalues [-447.7 1493.9] eV/nm^2
Hessian displacement 1e-03 nm; force noise 2e-03 eV/nm
Truncation allowance 4.03 eV/nm^2
Noise allowance 55.48 eV/nm^2
Position allowance 52.76 eV/nm^2
Total budget 112.27 eV/nm^2; actual error 4.34 eV/nm^2
Local Lipschitz estimate 1.213e+06 eV/nm^3
Newton step eta 2.174e-05 nm; true distance 2.173e-05 nm
Kantorovich number 0.0680 (limit 0.5)
Noise rms, sampled 18.50, formula 18.49 eV/nm^2
Wrong counts: 0.000 at 1e-03 nm
Wrong counts: 0.995 at 2e-06 nm
Negative modes with moving Si frozen: 0
Lowest Si-only eigenvalue -431.6 eV/nm^2
Two-vacancy lowest eigenvalues [-448.  -403.2 1344.5] eV/nm^2
Two-vacancy dimer curvature -447.6 eV/nm^2
Escape distance 0.0621 nm; final index 1
Largest flow rates, index 0, 1, 2: [ 668.  -448.   403.2] eV/nm^2
Imaginary-mode quantum 25.85 meV
Temperature 400 K; thermal energy 0.03447 eV
Tunnelling factor 1.0238; crossover 47.7 K
Zero-point barrier shift +0.0042 eV
Ring radius 0.148 nm: barrier shift +0.1371 eV
Ring radius 0.152 nm: barrier shift -0.1162 eV
Tethers 20% softer: barrier shift -0.0486 eV
Si-Si depth 1.2 eV: barrier shift +0.2130 eV
Field 5 MV/cm along +z: barrier shift +0.0967 eV
Field 5 MV/cm along -z: barrier shift -0.0886 eV
First-order field shift along +z +0.0927 eV
Largest shift +0.2130 eV; rate factor 2.072e-03
success
```
